# Film Thickness for Constant DIBL When Gate Length Halves: test program

```python
"""Film thickness that keeps DIBL fixed when the gate length of a double-gate
transistor halves. Result under test, at fixed insulator thickness d:
  square-root regime: film -> film/4
  thin-insulator limit: film -> film/2, first correction -(eps_s/eps_i)*d
Exact lowest mode: film = lam*(pi - 2*atan(r*tan(d/lam))), r = eps_s/eps_i.
lam: decay length; B: source-to-channel barrier at threshold (V);
DIBL: fall of threshold gate voltage per volt of drain bias.
Lengths are in nm and potentials in V unless a name says otherwise.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Chosen example; germanium and insulator parameters are rough typical values.
EPS_S, EPS_I, D_INS = 16.0, 20.0, 2.0
L_LONG, L_SHORT = 40.0, 20.0
B, V_LOW, V_HIGH, TARGET = 0.25, 0.05, 0.40, 0.050
TEMP = 300.0
KT = const.k * TEMP / const.e
R = EPS_S / EPS_I
OXIDE = ((D_INS, EPS_I),)


def cross_section(film, layers, n_film, n_layer):
    """Finite-volume operator from film centre to gate."""
    steps = [np.full(n_film, film / 2 / n_film)]
    eps = [np.full(n_film, EPS_S)]
    for thickness, permittivity in layers:
        steps.append(np.full(n_layer, thickness / n_layer))
        eps.append(np.full(n_layer, permittivity))
    steps, eps = np.concatenate(steps), np.concatenate(eps)
    bond = eps / steps
    diagonal = bond.copy()
    diagonal[1:] += bond[:-1]
    mass = eps * steps / 2
    mass[1:] += (eps * steps / 2)[:-1]
    drop = steps / eps
    drop[:n_film] = 0.0
    ramp = 1 - np.concatenate(([0.0], np.cumsum(drop)[:-1])) / drop.sum()
    return diagonal, -bond[:-1], mass, ramp


def decay_numeric(film, layers, n_film=100, n_layer=60):
    diagonal, off, mass, _ = cross_section(film, layers, n_film, n_layer)
    value = eigh_tridiagonal(diagonal / mass, off / np.sqrt(mass[1:] * mass[:-1]),
                             eigvals_only=True, select='i', select_range=(0, 0))[0]
    return 1 / np.sqrt(value)


def film_numeric(lam, layers):
    return brentq(lambda t: decay_numeric(t, layers) - lam,
                  1e-3 * lam, np.pi * lam, xtol=1e-7)


@lru_cache(maxsize=None)
def source_response(length, film, layers=OXIDE, n_x=160, n_film=30, n_layer=8):
    """Film potential for unit source potential, drain and gates at zero."""
    diagonal, off, mass, ramp = cross_section(film, layers, n_film, n_layer)
    h = length / n_x
    second = diags([-np.ones(n_x - 2), 2 * np.ones(n_x - 1),
                    -np.ones(n_x - 2)], [-1, 0, 1]) / h**2
    transverse = diags([off, diagonal, off], [-1, 0, 1])
    matrix = kron(second, diags(mass)) + kron(identity(n_x - 1), transverse)
    rhs = np.zeros((n_x - 1, len(mass)))
    rhs[0] = mass * ramp / h**2
    inside = spsolve(matrix.tocsc(), rhs.ravel()).reshape(rhs.shape)
    field = np.vstack([ramp, inside, np.zeros(len(mass))])
    return field[:, :n_film + 1]


def potential(response, gate, drain):
    reverse = response[::-1]
    return gate * (1 - response - reverse) + drain * reverse


def centre(phi):
    return phi[:, 0]


def film_weights(count):
    weights = np.ones(count)
    weights[[0, -1]] = 0.5
    return weights


def boltzmann_sheet(phi):
    return KT * np.log(np.average(np.exp(phi / KT), axis=1,
                                  weights=film_weights(phi.shape[1])))


def subband(phi):
    y = np.linspace(0, 0.5, phi.shape[1])
    weights = film_weights(len(y)) * np.cos(np.pi * y)**2
    return np.average(phi, axis=1, weights=weights)


def lowest(line):
    i = int(np.argmin(line))
    assert 0 < i < len(line) - 1
    left, mid, right = line[i - 1:i + 2]
    return mid - (left - right)**2 / (8 * (left - 2 * mid + right))


def threshold(response, drain, measure=centre):
    return brentq(lambda gate: lowest(measure(potential(response, gate, drain))) + B,
                  -1.5, -B, xtol=1e-11)


def dibl_direct(length, film, layers=OXIDE, measure=centre, **grid):
    response = source_response(length, film, layers, **grid)
    return (threshold(response, V_LOW, measure)
            - threshold(response, V_HIGH, measure)) / (V_HIGH - V_LOW)


def film_formula(lam, d=D_INS, ratio=R):
    return lam * (np.pi - 2 * np.arctan(ratio * np.tan(d / lam)))


def amplitude(lam):
    film = film_formula(lam)
    a, b = film / (2 * lam), D_INS / lam
    norm = EPS_S * (film / 4 + lam * np.sin(2 * a) / 4)
    norm += EPS_I * (np.cos(a) / np.sin(b))**2 * (D_INS / 2 - lam * np.sin(2 * b) / 4)
    return EPS_I * np.cos(a) * lam**2 / (D_INS * norm)


def gate_magnitude(q, drain):
    linear = 2 * B + q**2 * drain
    return (linear + np.sqrt(linear**2 - 4 * (1 - q**2) * B**2)) / (2 * (1 - q**2))


def dibl_formula(q):
    return (gate_magnitude(q, V_HIGH) - gate_magnitude(q, V_LOW)) / (V_HIGH - V_LOW)


# The film formula against the cross-section eigenproblem.
for lam, d, ratio in [(6.6, 2.0, 0.8), (3.3, 2.0, 0.8), (5.0, 1.0, 4.0)]:
    layer = ((d, EPS_S / ratio),)
    assert abs(decay_numeric(film_formula(lam, d, ratio), layer) / lam - 1) < 1e-3

# Thickness ratios in the two limits, and a case beyond fourfold thinning.
root_layer = ((1.0, EPS_S / 100),)
root_ratio = film_numeric(7.0, root_layer) / film_numeric(14.0, root_layer)
thin_layer = ((0.001, EPS_I),)
thin_ratio = film_numeric(3.3, thin_layer) / film_numeric(6.6, thin_layer)
thick_layer = ((4.5, EPS_I),)
thick_ratio = film_numeric(3.3, thick_layer) / film_numeric(6.6, thick_layer)
assert abs(root_ratio - 0.25) < 0.002
assert abs(thin_ratio - 0.5) < 0.001
assert thick_ratio < 0.25
small_layer = ((0.2, EPS_I),)
small_long, small_short = [film_numeric(x, small_layer) for x in (6.6, 3.3)]
assert abs((small_long / 2 - R * 0.2) / small_short - 1) < 0.002

# The same two scaling laws at the level of the full two-dimensional DIBL.
near_zero = ((0.01, EPS_I),)
thin_a = dibl_direct(40.0, 20.0, near_zero)
thin_b = dibl_direct(20.0, 10.0, near_zero, n_x=200, n_film=45)
assert abs(thin_b / thin_a - 1) < 0.01
root_a = dibl_direct(84.0, 4.0, root_layer)
root_b = dibl_direct(42.0, 1.0, root_layer)
assert abs(root_b / root_a - 1) < 0.03
root_lam = np.sqrt(100 * 4.0 * 1.0 / 2)
assert abs(dibl_formula(2 * np.exp(-84 / (2 * root_lam))) / root_a - 1) < 0.05

# Films from the lowest mode, then from the full potential.
q_target = brentq(lambda q: dibl_formula(q) - TARGET, 1e-6, 0.5)
q_first = TARGET * (V_HIGH - V_LOW) / (np.sqrt(B * (B + V_HIGH))
                                       - np.sqrt(B * (B + V_LOW)))
lams, films_mode, films, amplitudes = [], [], [], []
for length in (L_LONG, L_SHORT):
    lam = brentq(lambda x: 2 * amplitude(x) * np.exp(-length / (2 * x)) - q_target,
                 1.01 * 2 * D_INS / np.pi, length / 3)
    guess = film_formula(lam)
    film = brentq(lambda t: dibl_direct(length, t) - TARGET,
                  0.8 * guess, 1.2 * guess, xtol=1e-4)
    assert abs(film / guess - 1) < 0.015
    assert abs(dibl_direct(length, guess) / TARGET - 1) < 0.025
    middle = source_response(length, guess)[80, 0]
    measured_amplitude = middle * np.sinh(length / lam) / np.sinh(length / (2 * lam))
    assert abs(measured_amplitude / amplitude(lam) - 1) < 0.01
    lams.append(lam)
    films_mode.append(guess)
    films.append(film)
    amplitudes.append(amplitude(lam))
film_long, film_short = films
half, quarter = film_long / 2, film_long / 4
corrected = half - R * D_INS
assert abs(corrected / film_short - 1) < 0.06
dibl_half, dibl_quarter = dibl_direct(L_SHORT, half), dibl_direct(L_SHORT, quarter)
assert dibl_quarter < 0.6 * TARGET < TARGET < dibl_half

# Joint scaling of film and insulator, checked on a different grid.
joint = dibl_direct(L_SHORT, half, ((D_INS / 2, EPS_I),), n_x=200, n_film=42, n_layer=12)
assert abs(joint / TARGET - 1) < 0.01

# Absolute use of the square-root law, with unit amplitude.
root_lam_long = np.sqrt(R * film_long * D_INS / 2)
root_dibl_long = dibl_formula(2 * np.exp(-L_LONG / (2 * root_lam_long)))
root_lam_needed = L_SHORT / (2 * np.log(2 / q_target))
root_film_short = 2 * root_lam_needed**2 / (R * D_INS)
dibl_root_film = dibl_direct(L_SHORT, root_film_short)
assert root_dibl_long < TARGET / 2 and dibl_root_film > 2 * TARGET

# Neglected effects; masses are in free-electron masses, energies in eV.
M_LONG, M_TRANS, GAP, GAP_DIRECT, M_GAMMA = 1.6, 0.08, 0.66, 0.80, 0.04
WAVE = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
mass_100 = 1 / ((1 / 3) / M_LONG + (2 / 3) / M_TRANS)


def confinement(film, mass):
    return (np.pi / (WAVE * film))**2 / mass


response = source_response(L_SHORT, film_short)
x = np.linspace(0, L_SHORT, len(response))
gate_high = threshold(response, V_HIGH)
line_high = centre(potential(response, gate_high, V_HIGH))


def tunnel_ratio(drain):
    line = centre(potential(response, threshold(response, drain), drain))
    energies = np.linspace(0, B, 500)
    action = np.array([np.trapezoid(np.sqrt(np.maximum(-line - e, 0)), x)
                       if hasattr(np, 'trapezoid') else
                       np.trapz(np.sqrt(np.maximum(-line - e, 0)), x) for e in energies])
    flux = np.exp(-2 * WAVE * np.sqrt(M_TRANS) * action + (B - energies) / KT)
    return np.sum((flux[1:] + flux[:-1]) / 2 * np.diff(energies)) / KT


tunnel_low, tunnel_high = tunnel_ratio(V_LOW), tunnel_ratio(V_HIGH)
tunnel_dibl = KT * np.log((1 + tunnel_high) / (1 + tunnel_low)) / (V_HIGH - V_LOW)

# Band-to-band path with the gate 0.3 V below threshold.
GATE_SWING = 0.30
off_line = centre(potential(response, gate_high - GATE_SWING, V_HIGH))
start = int(np.argmin(off_line))
branch_x, branch_phi = x[start:], off_line[start:]
assert np.all(np.diff(branch_phi) > 0)
allowed = branch_phi + GAP_DIRECT <= branch_phi[-1]
assert allowed.any()
paths = np.interp(branch_phi[allowed] + GAP_DIRECT, branch_phi, branch_x)
path = np.min(paths - branch_x[allowed])
band_exponent = np.pi / 4 * WAVE * np.sqrt(M_GAMMA * GAP_DIRECT) * path
# Two-band imaginary wave number integrated over a uniform-field gap.
integral = quad(lambda z: 2 * WAVE * np.sqrt(M_GAMMA / GAP_DIRECT)
                * np.sqrt(max(GAP_DIRECT**2 / 4
                              - (GAP_DIRECT * (z / path - 0.5))**2, 0)), 0, path)[0]
assert abs(integral / band_exponent - 1) < 1e-5
window_threshold = V_HIGH + B - GAP
window_off = V_HIGH - off_line.min() - GAP_DIRECT
thermal_off = np.exp(off_line.min() / KT)

# Contact depletion from the centre-line end fields, in a uniform doped contact.
DOPING_CM3, NC_CM3 = 5e19, 1e19
h = x[1]
field_source = abs((-3 * line_high[0] + 4 * line_high[1] - line_high[2]) / (2 * h))
field_drain = abs((3 * line_high[-1] - 4 * line_high[-2] + line_high[-3]) / (2 * h))
depletion = [EPS_S * const.epsilon_0 * f * 1e9 / (const.e * DOPING_CM3 * 1e6) * 1e9
             for f in (field_source, field_drain)]
dibl_depleted = dibl_direct(L_SHORT + sum(depletion), film_short)


def fermi_density(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda s: 2 * s**2 / (1 + np.exp(s**2 - eta)), 0, 8)[0]


eta = brentq(lambda z: fermi_density(z) - DOPING_CM3 / NC_CM3, -5, 15)
density = NC_CM3 * np.exp(eta - B / KT)
charge_bend = (const.e * density * 1e6 * (film_long * 1e-9)**2
               / (8 * EPS_S * const.epsilon_0))
INTERFACE = (0.5, 6.0)
dibl_interface = dibl_direct(L_SHORT, film_short, (INTERFACE,) + OXIDE)
OX_BARRIER, OX_MASS = 1.5, 0.2
oxide_transmission = np.exp(-2 * WAVE * np.sqrt(OX_BARRIER * OX_MASS) * D_INS)
oxide_field = (V_HIGH - gate_high) / D_INS * 10


def show(label, value, unit='', form='.3f'):
    print(f'{label}: {value:{form}} {unit}'.rstrip())


show('Gate length, long / short', L_LONG, f'/ {L_SHORT:.1f} nm', '.1f')
show('Permittivity, film / insulator', EPS_S, f'/ {EPS_I:.1f} (relative)', '.1f')
show('Insulator thickness', D_INS, 'nm', '.1f')
show('Threshold barrier', B, 'V', '.2f')
show('Drain bias, low / high', V_LOW, f'/ {V_HIGH:.2f} V', '.2f')
show('Target DIBL', TARGET * 1e3, 'mV/V', '.1f')
show('Barrier coupling q, first order', q_first, '', '.4f')
show('Barrier coupling q, quadratic', q_target, '', '.4f')
for name, lam, c, mode_film, film in zip(('long', 'short'), lams, amplitudes,
                                         films_mode, films):
    show(f'Decay length, {name}', lam, 'nm')
    show(f'Centre amplitude, {name}', c, '', '.4f')
    show(f'Film from lowest mode, {name}', mode_film, 'nm')
    show(f'Film from full potential, {name}', film, 'nm')
show('Full film ratio, short/long', film_short / film_long)
show('Half-film estimate', half, 'nm')
show('Corrected thin-insulator estimate', corrected, 'nm')
show('Quarter-film estimate', quarter, 'nm')
show('Actual DIBL, half film', dibl_half * 1e3, 'mV/V', '.1f')
show('Actual DIBL, quarter film', dibl_quarter * 1e3, 'mV/V', '.1f')
show('DIBL, half film and half insulator', joint * 1e3, 'mV/V', '.1f')
show('Square-root decay length, long', root_lam_long, 'nm')
show('Square-root predicted DIBL, long', root_dibl_long * 1e3, 'mV/V', '.2f')
show('Square-root absolute film, short', root_film_short, 'nm')
show('Actual DIBL of that film', dibl_root_film * 1e3, 'mV/V', '.1f')
show('Test film ratio, square-root regime', root_ratio, '', '.4f')
show('Test film ratio, thin insulator', thin_ratio, '', '.4f')
show('Test film ratio, 4.5 nm insulator', thick_ratio, '', '.4f')
show('Temperature', TEMP, 'K', '.0f')
show('Germanium (100) confinement mass', mass_100, 'm0')
for name, film in (('long', film_long), ('short', film_short), ('quarter', quarter)):
    show(f'Hard-wall confinement, {name} film', confinement(film, mass_100) * 1e3,
         'meV', '.1f')
show('Same, short (111) film, heavy valley', confinement(film_short, M_LONG) * 1e3,
     'meV', '.1f')
show('Short DIBL, Boltzmann sheet',
     dibl_direct(L_SHORT, film_short, measure=boltzmann_sheet) * 1e3, 'mV/V', '.1f')
show('Short DIBL, lowest subband',
     dibl_direct(L_SHORT, film_short, measure=subband) * 1e3, 'mV/V', '.1f')
show('Tunnel/thermal current, low drain', tunnel_low)
show('Tunnel/thermal current, high drain', tunnel_high)
show('DIBL change from tunnelling', tunnel_dibl * 1e3, 'mV/V', '.2f')
show('Centre-line indirect-gap overlap at threshold, no confinement', window_threshold, 'eV')
show('Centre-line direct-gap overlap, gate 0.3 V lower, no confinement', window_off, 'eV')
show('Shortest centre-line direct-gap path there, no confinement', path, 'nm', '.2f')
show('Band-to-band transmission on that path, no confinement', np.exp(-band_exponent), '', '.1e')
show('Thermal barrier factor there, from source band edge', thermal_off, '', '.1e')
show('Contact doping', DOPING_CM3, 'cm^-3', '.1e')
show('Contact depletion at high drain bias, source / drain', depletion[0], f'/ {depletion[1]:.2f} nm', '.2f')
show('DIBL with those widths added to the length at both biases', dibl_depleted * 1e3, 'mV/V', '.1f')
show('Contact Fermi level above band edge', eta * KT, 'eV')
show('Mobile-charge bending across long film, at barrier top', charge_bend * 1e3, 'mV', '.2f')
show('DIBL with 0.5 nm layer, permittivity 6', dibl_interface * 1e3, 'mV/V', '.1f')
show('Gate-insulator transmission', oxide_transmission, '', '.1e')
show('Drain-edge insulator field at threshold, high drain', oxide_field, 'MV/cm', '.2f')
print('all assertions hold')
```

It prints:

```
Gate length, long / short: 40.0 / 20.0 nm
Permittivity, film / insulator: 16.0 / 20.0 (relative)
Insulator thickness: 2.0 nm
Threshold barrier: 0.25 V
Drain bias, low / high: 0.05 / 0.40 V
Target DIBL: 50.0 mV/V
Barrier coupling q, first order: 0.1354
Barrier coupling q, quadratic: 0.1151
Decay length, long: 6.464 nm
Centre amplitude, long: 1.2699
Film from lowest mode, long: 17.070 nm
Film from full potential, long: 17.106 nm
Decay length, short: 3.259 nm
Centre amplitude, short: 1.2383
Film from lowest mode, short: 6.892 nm
Film from full potential, short: 6.909 nm
Full film ratio, short/long: 0.404
Half-film estimate: 8.553 nm
Corrected thin-insulator estimate: 6.953 nm
Quarter-film estimate: 4.276 nm
Actual DIBL, half film: 83.2 mV/V
Actual DIBL, quarter film: 16.0 mV/V
DIBL, half film and half insulator: 50.0 mV/V
Square-root decay length, long: 3.699 nm
Square-root predicted DIBL, long: 3.36 mV/V
Square-root absolute film, short: 15.334 nm
Actual DIBL of that film: 333.9 mV/V
Test film ratio, square-root regime: 0.2499
Test film ratio, thin insulator: 0.5000
Test film ratio, 4.5 nm insulator: 0.1291
Temperature: 300 K
Germanium (100) confinement mass: 0.117 m0
Hard-wall confinement, long film: 11.0 meV
Hard-wall confinement, short film: 67.3 meV
Hard-wall confinement, quarter film: 175.6 meV
Same, short (111) film, heavy valley: 4.9 meV
Short DIBL, Boltzmann sheet: 42.0 mV/V
Short DIBL, lowest subband: 45.9 mV/V
Tunnel/thermal current, low drain: 0.568
Tunnel/thermal current, high drain: 0.786
DIBL change from tunnelling: 9.62 mV/V
Centre-line indirect-gap overlap at threshold, no confinement: -0.010 eV
Centre-line direct-gap overlap, gate 0.3 V lower, no confinement: 0.113 eV
Shortest centre-line direct-gap path there, no confinement: 6.11 nm
Band-to-band transmission on that path, no confinement: 1.2e-02
Thermal barrier factor there, from source band edge: 2.4e-09
Contact doping: 5.0e+19 cm^-3
Contact depletion at high drain bias, source / drain: 1.06 / 2.50 nm
DIBL with those widths added to the length at both biases: 27.1 mV/V
Contact Fermi level above band edge: 0.085 eV
Mobile-charge bending across long film, at barrier top: 0.69 mV
DIBL with 0.5 nm layer, permittivity 6: 82.5 mV/V
Gate-insulator transmission: 1.3e-05
Drain-edge insulator field at threshold, high drain: 3.52 MV/cm
all assertions hold
```
